\section*{Question}

I measured both partial pressures, $p_1$ of silver and $p_2$ of copper, over one-phase liquid Ag--Cu at 1400 K, under an insoluble carrier gas at fixed total pressure. I am told that the area under $\ln(\gamma_1/\gamma_2)$ against $x_1$ must vanish. Can a small solvable model show why? And would the test notice if my silver readings over the alloys were all high by a factor 1.10, with the pure metals read correctly?

\section*{Answer}

Yes to both. Take the vapour as ideal and monatomic, so that $\gamma_i=p_i/(x_ip_i^\circ)$, where $p_i^\circ$ belongs to the pure liquid at the same $T$ and $P$.

\textbf{Model.} Let the liquid consist of many independent three-site cells, each site holding Ag (1) or Cu (2). Relative to the same atoms in pure cells, an Ag$_2$Cu cell costs enthalpy $h_1$ and an AgCu$_2$ cell $h_2$. Here $h_j=u_j+Pv_j$ with constant $u_j$, $v_j$, and all other free-energy contributions are those of the pure liquids. With $w_j=e^{-h_j/k_BT}$ and activities $a_i=x_i\gamma_i$, the cell probabilities are $a_1^3$, $3w_1a_1^2a_2$, $3w_2a_1a_2^2$ and $a_2^3$. Their sum is 1 because $G=\sum_i N_i\mu_i$. Setting $r=a_1/a_2$,
\begin{equation}
q=r^3+3w_1r^2+3w_2r+1,\qquad a_2=q^{-1/3},
\end{equation}
\begin{equation}
x_1=\frac{r^3+2w_1r^2+w_2r}{q}=\frac13\frac{\partial\ln q}{\partial\ln r},\qquad \frac{\gamma_1}{\gamma_2}=r\,\frac{x_2}{x_1}.
\end{equation}
The Gibbs energy of mixing per mole, divided by $RT$, is
\begin{equation}
\phi=x_1\ln a_1+x_2\ln a_2=x_1\ln r-\tfrac13\ln q .
\end{equation}
At fixed $T,P$ this gives $d\phi=\ln r\,dx_1$. Since $\phi=0$ for both pure metals, $\int_0^1\ln r\,dx_1=0$. Also $\int_0^1\ln(x_1/x_2)\,dx_1=0$, and subtraction gives
\begin{equation}
\int_0^1\ln\frac{\gamma_1}{\gamma_2}\,dx_1=0 .
\end{equation}

\textbf{Numbers.} Assume $h_1=0.10$ eV and $h_2=0.16$ eV. At 1400 K the curve starts at $h_2/k_BT=1.33$ and ends at $-h_1/k_BT=-0.829$. It crosses zero where $r=x_1/x_2$, a quadratic condition with one positive root:
\begin{equation}
r_0=\frac{w_2-w_1+\sqrt{(w_1-w_2)^2+(1-w_1)(1-w_2)}}{1-w_1}.
\end{equation}
This is at $x_1=0.467$. The area to its left is $\ln(1+r_0)-\frac13\ln q(r_0)=0.224$; the area to its right is $-0.224$. The lobes differ in shape and cancel.

\textbf{General statement.} For any single liquid phase with excess Gibbs energy $G^E$,
\begin{equation}
d\frac{G^E}{RT}=\ln\frac{\gamma_1}{\gamma_2}\,dx_1-\frac{H^E}{RT^2}\,dT+\frac{V^E}{RT}\,dP .
\end{equation}
$G^E$ vanishes at both pure ends, so
\begin{equation}
\int_0^1\ln\frac{\gamma_1}{\gamma_2}\,dx_1=\int\frac{H^E}{RT^2}\,dT-\int\frac{V^E}{RT}\,dP,
\end{equation}
with all integrals along the same path from pure 2 to pure 1. Fixed $T$ and $P$ recover the model's zero.

For an isobaric check, let $T=T_a+(T_b-T_a)\,r/(1+r)$ with $T_a=1400$ K and $T_b=1500$ K. The model has $H^E=N_A(w_1r^2h_1+w_2rh_2)/q$. The left side is then 0.00681 and the right side 0.00681.

\textbf{Your readings.} The factor 1.10 in $p_1$ adds its logarithm to the integrand at every alloy composition, so the area becomes 0.0953 instead of zero. The same factor in both alloy pressures would cancel in $\gamma_1/\gamma_2$. A vanishing area is therefore necessary for correct data at fixed $T,P$, but does not prove them correct.